# Cutoff of Tunnelling Between Parallel Electron Layers in an In-Plane Field: a numerical check

```python
"""
Result under test: two equal two-dimensional electron layers, centre distance d,
in an in-plane field B. With q = e B d / hbar and kF = sqrt(2 pi n), the clean
zero-temperature linear tunnelling conductance per area, to order t^2, is
    G/A = 2 e^2 t^2 m^2 / (pi hbar^5 q sqrt(kF^2 - q^2/4))   for 0 < q < 2 kF
    G/A = 0                                               for q > 2 kF
so the cutoff field is Bc = 2 hbar kF / (e d).
n: density per layer, m: effective mass, t: tunnelling amplitude, EF: Fermi energy.
Reduced units: hbar = m = kF = 1, energy unit 2 EF. The overlap F(q) is the
integral over k of delta(E1-EF) delta(E2-EF); G/A = 2 e^2 t^2 F / (2 pi hbar).
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar


def overlap_clean(q):
    return 2 / (q * np.sqrt(1 - q * q / 4)) if q < 2 else 0.0


def current_formula(q, bias):
    """Current per area, spin and t^2 in reduced units."""
    v = bias / q
    chord_1 = 2 * np.sqrt(max(0.0, 1 - (q / 2 - v) ** 2))
    chord_2 = 2 * np.sqrt(max(0.0, 1 - (q / 2 + v) ** 2))
    return (chord_1 - chord_2) / (2 * np.pi * q)


def current_dynamics(q, bias, nx=4000, ny=1200):
    """Same current from exact two-level evolution of every momentum state."""
    t, time_1, time_2 = 1e-5, 150.0, 250.0
    dx, dy = (q + 2) / nx, 1.0 / ny
    kx = -1 + (np.arange(nx) + 0.5) * dx
    ky = (np.arange(ny) + 0.5) * dy
    e1 = (kx[:, None] ** 2 + ky[None, :] ** 2) / 2
    e2 = ((kx[:, None] - q) ** 2 + ky[None, :] ** 2) / 2
    occupation = (e1 < 0.5).astype(np.int8) - (e2 < 0.5).astype(np.int8)
    active = occupation != 0
    detuning = e1[active] + bias - e2[active]
    rabi = np.sqrt(detuning ** 2 / 4 + t * t)
    gained = (np.sin(rabi * time_2) ** 2 - np.sin(rabi * time_1) ** 2) / rabi ** 2
    total = 2 * np.sum(gained * occupation[active]) * dx * dy / (4 * np.pi ** 2)
    return total / (time_2 - time_1)


def overlap_broadened(q, gamma, step=0.003):
    """Overlap with Lorentzian spectral functions of half-width gamma."""
    kx = np.arange(-3, q + 3, step) + step / 2
    ky = np.arange(0, 3, step) + step / 2
    x1 = (kx[:, None] ** 2 + ky[None, :] ** 2 - 1) / 2
    x2 = ((kx[:, None] - q) ** 2 + ky[None, :] ** 2 - 1) / 2
    product = 1 / ((x1 ** 2 + gamma ** 2) * (x2 ** 2 + gamma ** 2))
    return 2 * np.sum(product) * step ** 2 * (gamma / np.pi) ** 2


def overlap_thermal(q, theta):
    """Overlap at temperature theta = kT/(2 EF), integrated along E1 = E2."""
    ky = np.linspace(-4, 4, 200001)
    x = (q * q / 4 + ky ** 2 - 1) / 2
    y = np.exp(-np.abs(x) / theta)
    return np.sum(y / (theta * (1 + y) ** 2)) * (ky[1] - ky[0]) / q


# Inputs: rough values in the regime of a GaAs/AlGaAs double quantum well
density_cm2 = 1.5e11
mass_ratio = 0.067
well_nm, barrier_nm, height_mev = 18.0, 10.0, 250.0
gamma_mev, g_factor, imbalance = 0.1, 0.44, 0.05
d_nm = well_nm + barrier_nm
mass = mass_ratio * const.m_e
mev = 1e-3 * const.e
density_nm2 = density_cm2 * 1e-14
kinetic = const.hbar ** 2 / (2 * mass) / mev * 1e18     # meV nm^2
kf = np.sqrt(2 * np.pi * density_nm2)                   # 1/nm
ef = kinetic * kf ** 2                                  # meV
field_to_k = const.e / const.hbar * 1e-18               # 1/(nm^2 T)
bc = 2 * kf / (field_to_k * d_nm)                       # T


def levels(k, field, width, step):
    """Two lowest energies (meV) of the double well at wave number k (1/nm)."""
    half_box = 36.0
    z = (np.arange(round(2 * half_box / step)) + 0.5) * step - half_box
    potential = np.where(np.abs(np.abs(z) - d_nm / 2) < width / 2, 0.0, height_mev)
    hop = kinetic / step ** 2
    diagonal = 2 * hop + potential + kinetic * (k + field_to_k * field * z) ** 2
    return eigh_tridiagonal(diagonal, -hop * np.ones(len(z) - 1),
                            eigvals_only=True, select='i', select_range=(0, 1))


def touching_density(field, width, step, nodes=12):
    """Layer density at which the two Fermi contours just touch (1/nm^2)."""
    half_q = field_to_k * field * d_nm / 2
    saddle = np.mean(levels(0.0, field, width, step))
    angle = np.arange(1, nodes + 1) * np.pi / (nodes + 1)
    energy = np.array([levels(half_q * (u - 1), field, width, step)[0]
                       for u in np.cos(angle)])
    integral = half_q * np.pi / (nodes + 1) * np.sum(
        np.sin(angle) * np.sqrt(saddle - energy))
    area = 2 * integral / np.sqrt(kinetic)
    return 2 * area / (4 * np.pi ** 2)


def cutoff_from_wells(width, step):
    return brentq(lambda b: touching_density(b, width, step) - density_nm2,
                  0.8 * bc, 1.3 * bc, xtol=1e-6)


# Test: current formula against time evolution, below and above the cutoff
small_bias = 0.05
g_dynamics = current_dynamics(1.2, small_bias) / small_bias
g_formula = overlap_clean(1.2) / (2 * np.pi)
assert abs(g_dynamics / g_formula - 1) < 0.02
for q_test, bias_test in ((1.2, 0.3), (2.3, 0.45)):
    ratio = current_dynamics(q_test, bias_test) / current_formula(q_test, bias_test)
    assert abs(ratio - 1) < 0.02
edge_low, edge_high = 2.3 * 0.3 / 2, 2.3 * 4.3 / 2
reference = current_formula(2.3, 0.45)
blocked = []
for bias_test in (0.05, edge_low - 0.1, edge_high + 0.5):
    blocked.append(abs(current_dynamics(2.3, bias_test)) / reference)
assert max(blocked) < 0.01
assert current_dynamics(2.3, edge_high - 0.3) > 0.1 * reference

# Test: clean overlap and leak law against broadened spectral functions
gamma = gamma_mev / (2 * ef)
q_min, q_above = np.sqrt(2), 2.2
f_min = overlap_clean(q_min)
q_scan = np.linspace(0.1, 1.99, 1000)
q_lowest = q_scan[np.argmin([overlap_clean(q) for q in q_scan])]
assert abs(q_lowest - q_min) < 0.003
extrapolated = 2 * overlap_broadened(q_min, gamma / 2) - overlap_broadened(q_min, gamma)
assert abs(extrapolated / f_min - 1) < 0.01
leak = overlap_broadened(q_above, gamma)
leak_half = overlap_broadened(q_above, gamma / 2)
leak_law = 16 * gamma / (q_above * (q_above ** 2 - 4) ** 1.5)
slope = 2 * leak_half / (gamma / 2) - leak / gamma
assert abs(slope * gamma / leak_law - 1) < 0.03
peak = overlap_broadened(2.0, gamma)

# Test: thermal overlap against the clean value and the activated law
theta_1k = const.k * 1.0 / mev / (2 * ef)
assert abs(overlap_thermal(q_min, theta_1k) / f_min - 1) < 0.01
gap = (q_above ** 2 / 4 - 1) / 2
activated = np.sqrt(2 * np.pi / theta_1k) * np.exp(-gap / theta_1k) / q_above
thermal_1k = overlap_thermal(q_above, theta_1k)
thermal_4k = overlap_thermal(q_above, 4.2 * theta_1k)
assert abs(thermal_1k / activated - 1) < 0.01

# Test: momentum displacement and cutoff from the double-well Hamiltonian
half_q_bc = field_to_k * bc * d_nm / 2
minimum = minimize_scalar(lambda k: levels(k, bc, well_nm, 0.1)[0], method='bounded',
                          bounds=(-1.5 * half_q_bc, -0.5 * half_q_bc),
                          options={'xatol': 1e-8})
displacement = -2 * minimum.x
assert abs(displacement / (2 * half_q_bc) - 1) < 1e-3
bc_narrow = cutoff_from_wells(6.0, 0.1)
assert abs(bc_narrow / bc - 1) < 0.002
bc_wells_coarse = cutoff_from_wells(well_nm, 0.1)
bc_wells = cutoff_from_wells(well_nm, 0.05)
assert abs(bc_wells / bc_wells_coarse - 1) < 1e-3
assert abs(bc_wells / bc - 1) < 0.03

# Tunnelling amplitude: half the splitting at the crossing of the dispersions
b_min = bc / np.sqrt(2)
t_zero = np.diff(levels(0.0, 0.0, well_nm, 0.05))[0] / 2
t_coarse = np.diff(levels(0.0, b_min, well_nm, 0.1))[0] / 2
t_mev = np.diff(levels(0.0, b_min, well_nm, 0.05))[0] / 2
assert abs(t_mev / t_coarse - 1) < 0.02


def conductance(field):
    """Clean conductance per area in S/cm^2, with t fixed at its value at b_min."""
    q = field_to_k * field * d_nm / kf
    scale = 2 * const.e ** 2 / const.hbar * t_mev ** 2 / (2 * np.pi)
    return scale * (kf * 1e7) ** 2 / (2 * ef) ** 2 * overlap_clean(q)


# Test: SI form of the conductance against the reduced form
q_si = const.e * b_min * d_nm * 1e-9 / const.hbar
kf_si = kf * 1e9
g_si = 2 * const.e ** 2 * (t_mev * mev) ** 2 * mass ** 2 / (
    np.pi * const.hbar ** 5 * q_si * np.sqrt(kf_si ** 2 - q_si ** 2 / 4))
assert abs(g_si * 1e-4 / conductance(b_min) - 1) < 1e-9

# Zeeman splitting: each spin has its own cutoff; check against spin densities
mu_b = const.physical_constants['Bohr magneton'][0] / mev
zeeman = g_factor * mu_b * bc / (2 * ef)
b_spin = [bc * (s * zeeman / 2 + np.sqrt(1 + zeeman ** 2 / 4)) for s in (1, -1)]
for s, b in zip((1, -1), b_spin):
    states = mass / (2 * np.pi * const.hbar ** 2) * mev * 1e-18
    n_spin = density_nm2 / 2 + s * states * g_factor * mu_b * b / 2
    assert abs(field_to_k * b * d_nm / (2 * np.sqrt(4 * np.pi * n_spin)) - 1) < 1e-6

# Unequal densities: range of displacements that let two Fermi circles meet
k1, k2 = np.sqrt(1 + imbalance), np.sqrt(1 - imbalance)
distance = np.abs(k1 * np.exp(1j * np.linspace(0, 2 * np.pi, 2001)) - k2)
assert abs(distance.max() - (k1 + k2)) < 1e-6
assert abs(distance.min() - (k1 - k2)) < 1e-6

print(f"density per layer: {density_cm2:.2e} cm^-2")
print(f"effective mass: {mass_ratio:.3f} electron masses")
print(f"well width: {well_nm:.1f} nm")
print(f"barrier thickness: {barrier_nm:.1f} nm")
print(f"barrier height: {height_mev:.0f} meV")
print(f"layer distance d: {d_nm:.1f} nm")
print(f"Fermi wave number kF: {kf:.5f} nm^-1")
print(f"Fermi energy EF: {ef:.3f} meV")
print(f"cutoff field Bc: {bc:.3f} T")
print(f"displacement at Bc from wells: {displacement:.5f} nm^-1")
print(f"2 kF: {2 * kf:.5f} nm^-1")
print(f"field of minimum G at fixed t, Bc/sqrt(2): {b_min:.3f} T")
print(f"t at B = 0: {t_zero * 1e3:.4f} ueV")
print(f"t at Bc/sqrt(2): {t_mev * 1e3:.4f} ueV")
print(f"grid shift of t, 0.1 to 0.05 nm: {100 * (t_mev / t_coarse - 1):.3f} %")
for fraction in (0.5, 1 / np.sqrt(2), 0.9, 0.99, 1.1):
    print(f"clean G/A at {fraction:.4f} Bc: {conductance(fraction * bc):.4g} S/cm^2")
print(f"field 1.1 Bc: {1.1 * bc:.3f} T")
print(f"bias onset at 1.1 Bc: {ef * q_above * (q_above - 2):.3f} mV")
print(f"bias upper edge at 1.1 Bc: {ef * q_above * (q_above + 2):.2f} mV")
print(f"activation energy at 1.1 Bc: {2 * ef * gap:.3f} meV")
print("Ratios below are to the clean fixed-t minimum G at Bc/sqrt(2)")
print(f"thermal G at 1.1 Bc, 1 K: {thermal_1k / f_min:.3e}")
print(f"activated law at 1.1 Bc, 1 K: {activated / f_min:.3e}")
print(f"thermal G at 1.1 Bc, 4.2 K: {thermal_4k / f_min:.4f}")
print(f"level half-width Gamma: {gamma_mev:.2f} meV")
print(f"broadened G at Bc: {peak / f_min:.3f}")
print(f"broadened G at 1.1 Bc: {leak / f_min:.4f}")
print(f"linear leak law at 1.1 Bc: {leak_law / f_min:.4f}")
print(f"g-factor magnitude: {g_factor:.2f}")
print(f"majority-spin cutoff: {b_spin[0]:.3f} T")
print(f"minority-spin cutoff: {b_spin[1]:.3f} T")
print(f"density imbalance, up and down: {100 * imbalance:.1f} %")
print(f"upper cutoff with imbalance: {bc * (k1 + k2) / 2:.4f} T")
print(f"lower cutoff with imbalance: {bc * (k1 - k2) / 2:.4f} T")
print(f"cutoff with 6 nm wells, same d: {bc_narrow:.4f} T")
print(f"cutoff with 18 nm wells: {bc_wells:.4f} T")
print(f"shift by well width: {100 * (bc_wells / bc - 1):.2f} %")
print(f"grid shift of that cutoff: {1e3 * (bc_wells - bc_wells_coarse):.4f} mT")
print(f"hybridization shift t/(2 EF): {100 * t_mev / (2 * ef):.2e} %")
print(f"time evolution / formula, linear G: {g_dynamics / g_formula:.4f}")
print(f"largest blocked current / reference: {max(blocked):.1e}")
print("finished without a failed check")
```

It prints:

```
density per layer: 1.50e+11 cm^-2
effective mass: 0.067 electron masses
well width: 18.0 nm
barrier thickness: 10.0 nm
barrier height: 250 meV
layer distance d: 28.0 nm
Fermi wave number kF: 0.09708 nm^-1
Fermi energy EF: 5.359 meV
cutoff field Bc: 4.564 T
displacement at Bc from wells: 0.19416 nm^-1
2 kF: 0.19416 nm^-1
field of minimum G at fixed t, Bc/sqrt(2): 3.227 T
t at B = 0: 5.5269 ueV
t at Bc/sqrt(2): 6.5549 ueV
grid shift of t, 0.1 to 0.05 nm: -0.100 %
clean G/A at 0.5000 Bc: 63.07 S/cm^2
clean G/A at 0.7071 Bc: 54.62 S/cm^2
clean G/A at 0.9000 Bc: 69.61 S/cm^2
clean G/A at 0.9900 Bc: 195.5 S/cm^2
clean G/A at 1.1000 Bc: 0 S/cm^2
field 1.1 Bc: 5.021 T
bias onset at 1.1 Bc: 2.358 mV
bias upper edge at 1.1 Bc: 49.52 mV
activation energy at 1.1 Bc: 1.125 meV
Ratios below are to the clean fixed-t minimum G at Bc/sqrt(2)
thermal G at 1.1 Bc, 1 K: 1.352e-05
activated law at 1.1 Bc, 1 K: 1.352e-05
thermal G at 1.1 Bc, 4.2 K: 0.1300
level half-width Gamma: 0.10 meV
broadened G at Bc: 2.588
broadened G at 1.1 Bc: 0.0438
linear leak law at 1.1 Bc: 0.0441
g-factor magnitude: 0.44
majority-spin cutoff: 4.589 T
minority-spin cutoff: 4.540 T
density imbalance, up and down: 5.0 %
upper cutoff with imbalance: 4.5629 T
lower cutoff with imbalance: 0.1141 T
cutoff with 6 nm wells, same d: 4.5670 T
cutoff with 18 nm wells: 4.6138 T
shift by well width: 1.09 %
grid shift of that cutoff: -0.0121 mT
hybridization shift t/(2 EF): 6.12e-02 %
time evolution / formula, linear G: 1.0026
largest blocked current / reference: 1.2e-04
finished without a failed check
```
